# Zero Madelung energy of a point charge in a tetragonal vacuum cell

## Problem

A charged defect in a two-dimensional material can be modelled in a periodic cell containing one layer and vacuum. The simplest electrostatic model drops the layer: a point charge $q$ (in units of $e$) sits in each cell of size $a\times a\times c$, and a uniform background of total charge $-q$ per cell makes the cell neutral.

The Madelung energy $E$ is the electrostatic energy per cell minus that of the same charge alone in infinite space. It is the error that periodicity adds.

(a) Find every ratio $r=c/a$ at which $E=0$, and say which one suits a cell with vacuum.

(b) Evaluate the height for a singly charged defect in a nearly square supercell of an AlN layer, and judge whether the bare-charge result can be used there.

Write $k=e^2/(4\pi\varepsilon_0)=1.43996$ eV nm.

## Hints

1. A neutral cell's energy does not depend on the zero of potential. Choose the zero that removes the background from the bookkeeping.
2. View the lattice as square sheets of charges stacked at distance $c$, and Fourier expand in the plane only.
3. The plane-averaged potential obeys a one-dimensional Poisson equation.
4. For a single sheet, write $1/R$ as an integral over Gaussians and split the integral where direct and reciprocal sums look alike.
5. To count the zeros, look at the curvature of $E$ as a function of $r$.

## Solution

**Energy and site potential.** Let $kq\,v(\mathbf r)$ be the potential energy of a unit charge in the periodic system. With $V=a^2c$,

$$\nabla^2 v=-4\pi\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big].$$

Half the charge density times the potential, integrated over a cell, gives $\tfrac12kq^2[v(0)-\bar v]$, where $\bar v$ is the cell average. We choose $\bar v=0$. Subtracting the isolated charge's energy removes $1/|\mathbf r|$ from $v$ at the site. Hence

$$E=\frac{kq^2}{2a}M(r),\qquad M=a\lim_{\mathbf r\to0}\Big[v(\mathbf r)-\frac1{|\mathbf r|}\Big].$$

**Plane average.** The component with in-plane wave vector $\mathbf G=0$ satisfies $v_0''=4\pi/(a^2c)$ between sheets, and its slope jumps by $-4\pi/a^2$ at a sheet. For $|z|\le c/2$ the even solution is

$$v_0(z)=\frac{2\pi}{a^2}\Big(A-|z|+\frac{z^2}{c}\Big).$$

Its slope vanishes at $z=c/2$, as periodicity and symmetry require. The average of the bracket is $A-c/4+c/12=A-c/6$, so $A=c/6$ and

$$v_0(0)=\frac{\pi c}{3a^2}.$$

This contributes $\pi r/3$ to $M$. It is positive and grows with height, because the field between each sheet and its spread-out background fills more space.

**The other sheets.** For $\mathbf G\ne0$ one sheet at $z=0$ obeys $v_G''-G^2v_G=-(4\pi/a^2)\delta(z)$, whose decaying solution is $v_G=(2\pi/a^2G)e^{-G|z|}$. The sheets at $z=\pm c,\pm2c,\dots$ together give at the site

$$\frac{2\pi}{a^2G}\,2\sum_{n\ge1}e^{-nGc}=\frac{2\pi}{a^2G}\,\frac{2}{e^{Gc}-1}.$$

With $G=2\pi s/a$ and $s=\sqrt{m^2+n^2}$ for integers $m,n$, the prefactor is $1/(as)$.

**The charge's own sheet.** What remains is the $\mathbf G\neq0$ potential of one sheet, less $1/|\mathbf r|$. Call it $-C/a$, and set $a=1$ to find $C$. Use

$$\frac1R=\frac1{\sqrt\pi}\int_0^\infty t^{-1/2}e^{-tR^2}dt .$$

For each $t$, dropping $\mathbf G=0$ subtracts the plane integral $\int e^{-tr^2}d^2r=\pi/t$, and removing $1/|\mathbf r|$ subtracts the site's own term, 1. Thus

$$-C=\frac1{\sqrt\pi}\int_0^\infty t^{-1/2}\Big[\Theta(t)-1-\frac{\pi}{t}\Big]dt,\qquad \Theta(t)=\sum_{m,n}e^{-t(m^2+n^2)}.$$

Poisson summation gives $\Theta(t)=(\pi/t)\,\Theta(\pi^2/t)$, so we split at $t=\pi$. A prime on a sum means that $(m,n)=(0,0)$ is left out.

For $t>\pi$, the terms $\Theta-1$ give, with $t=u^2$,

$$\sum{}'\frac2{\sqrt\pi}\int_{\sqrt\pi}^\infty e^{-u^2s^2}du=\sum{}'\frac{\operatorname{erfc}(\sqrt\pi\,s)}{s},$$

and the term $-\pi/t$ gives $-\sqrt\pi\int_\pi^\infty t^{-3/2}dt=-2$.

For $t<\pi$, $\Theta-\pi/t=(\pi/t)\sum'e^{-\pi^2s^2/t}$. Substituting $t=\pi^2/t'$ turns $t^{-1/2}(\pi/t)\,dt$ into $t'^{-1/2}dt'$ on $t'>\pi$, so the same sum appears again. The term $-1$ gives $-\pi^{-1/2}\int_0^\pi t^{-1/2}dt=-2$. Therefore

$$C=4-2\sum{}'\frac{\operatorname{erfc}(\sqrt\pi\,s)}{s}.$$

The vectors with $s=1,\sqrt2,2$ suffice:

$$C=4-0.097511-0.002222-0.000002=3.900265.$$

**The zeros.** Collecting the three parts,

$$M(r)=\frac{\pi r}{3}-C+\sum{}'\frac{2}{s\,(e^{2\pi rs}-1)}.$$

For a cube this is $1.047198-3.900265+0.015770=-2.837297$. The energy is negative: the attraction to the compensating background outweighs the repulsion.

For a tall cell the last sum is exponentially small, and $M=0$ gives

$$r^*=\frac{3C}{\pi}=\frac{3\times3.900265}{\pi}=3.7245 .$$

At this ratio the neglected sum is $5.5\times10^{-10}$.

Is this zero unique? Since $1/(e^x-1)=\sum_{n\ge1}e^{-nx}$ for $x>0$, each term of the last sum is convex in $r$. The rest is linear, so $M$ is strictly convex and has at most two zeros. The values $M(0.2)=1.83$, $M(1)=-2.84$ and $M(5)=1.34$ show that there are exactly two. The second, found numerically from the full series, is $r=0.2402$. Three-dimensional Ewald sums give the same two roots.

The answer to (a) is therefore $c/a\approx3.72$ for the elongated cell, which has room for vacuum, and $c/a\approx0.24$ for a flat one. Since $E\propto M(r)/a$, the energy of the bare charge vanishes at these ratios for every $a$.

**The AlN supercell.** Take a rough lattice constant of 0.31 nm. A hexagonal layer has a rectangular cell with sides in the ratio $1:\sqrt3$. Seven by four such cells measure $2.1700\times2.1477$ nm. The square of equal area has $a=2.1588$ nm, so

$$c^*=3.7245\times2.1588\ \text{nm}=8.04\ \text{nm}.$$

The flat root would need $c=0.52$ nm, which leaves almost no vacuum around a layer roughly 0.4 nm thick.

At fixed $a$, more vacuum does not make the energy converge. For $c=10$ nm and $q=1$,

$$E=\frac{1.43996}{2\times2.1588}\Big(\frac{\pi}{3}\,\frac{10}{2.1588}-3.900265\Big)\text{eV}=0.317\ \text{eV},$$

while $c=4$ nm gives $-0.654$ eV. Near the zero the slope is

$$\frac{dE}{dc}=\frac{\pi kq^2}{6a^2}=0.162\ \text{eV/nm},$$

so a height wrong by 0.1 nm costs about 16 meV. The slight inequality of the sides matters far less: it moves the zero of $c/\sqrt{\text{area}}$ from 3.72448 to 3.72441.

A zero energy does not mean a harmless potential. From $v_0(c/2)=-\pi c/(6a^2)$, the plane-averaged drop from sheet to mid-vacuum has magnitude

$$k|q|\,[v_0(0)-v_0(c/2)]=\frac{\pi k|q|c}{2a^2},$$

or 3.90 eV for a unit charge at $c^*$. For a negative defect, an electron in mid-vacuum is lowered by about this amount relative to the plane average at the layer (3.6 eV for the slab of Variation 2 with $\varepsilon=4$, which screens the field inside it).

An electron bound at the defect feels more than the plane average, because the in-plane terms $-C/a$ act on it too. At $c^*$ they cancel $v_0(0)=\pi c/(3a^2)$ ($M=0$), so, measured from the cell-average zero chosen above, the periodic images leave its level where it was in the isolated defect. Only differences of levels are independent of that choice. On the same scale, however, the potential energy at mid-vacuum lies $\pi k|q|c/(6a^2)=1.30$ eV below the vacuum level of the isolated defect. The lowest state in this parabolic well sits about 0.1 eV above its bottom. If the electron is bound by less than about this amount (about 1.9 eV for the same slab, again less the 0.1 eV), the calculation can move part of its charge into the vacuum, and the model of a localized charge fails. The transfer is only partial, because moving charge from the defect into the vacuum raises the level there and lowers the level at the defect; for the bare charge $q=-1$ at $c^*$, with the isolated level held fixed, at most about a third of the electron moves. For the bare charge at fixed $c/a$, both the drop and this threshold scale as $1/a$; a cell four times wider has 0.98 eV and 0.33 eV.

**Set beside a real layer.** The lattice constant and thickness are rough values for AlN. A real layer strongly breaks the assumption that the charge sits in vacuum: the layer polarizes. Variation 2 estimates that this leaves about 0.3 eV at the ideal ratio in this supercell, or about 0.5 eV if the ions also relax. For a thickness between 0.3 and 0.5 nm these become 0.26–0.33 eV and 0.46–0.52 eV; lowering only the out-of-plane permittivity (from 4 to 2, or from 8 to 3) changes them by less than 0.02 eV. The answer to (b) is that $c^*=8.04$ nm holds for the bare charge at the assumed lattice constant (a value 1% larger adds 0.08 nm), but it should not be used here as a substitute for a correction that includes the layer's screening.

## Variation 1: a charge of finite size

*Replace the point by a spherical charge cloud with mean square radius $\langle r^2\rangle$, small enough not to overlap its images.*

Near the site, $v=1/|\mathbf r|+u$ with $\nabla^2u=4\pi/V$. The average of $u$ over a sphere of radius $\rho$ is $u(0)+\rho^2\nabla^2u/6=u(0)+2\pi\rho^2/(3V)$; higher terms vanish because $\nabla^2u$ is constant. Two points drawn independently from the cloud have mean square separation $2\langle r^2\rangle$. The change in energy is therefore

$$\Delta E=\frac{kq^2}{2}\,\frac{2\pi}{3V}\,2\langle r^2\rangle=\frac{2\pi kq^2\langle r^2\rangle}{3V}.$$

For a rough rms radius of 0.2 nm in the cell above, $\Delta E=3.2$ meV. Dividing by the slope shows that the zero moves down by only about 0.02 nm.

## Variation 2: a polarizable layer

*Put the charge at the centre of a slab of thickness $d$ and isotropic permittivity $\varepsilon$. How does the tall-cell zero move? The reference is now the isolated charge in the same slab.*

For $\mathbf G\ne0$, the potential inside the slab is $(2\pi/\varepsilon G)[e^{-G|z|}+B\cosh Gz]$, and outside it decays as $e^{-G|z|}$. Continuity of the potential and of $\varepsilon$ times its slope at $z=d/2$ requires

$$B\Big(\varepsilon\sinh\frac{Gd}2+\cosh\frac{Gd}2\Big)=(\varepsilon-1)e^{-Gd/2}.$$

With $x=\frac{\varepsilon-1}{\varepsilon+1}e^{-Gd}$ this is $B=2x/(1-x)$, so the response at the charge is

$$g(G)=\frac{2\pi}{\varepsilon G}\,\frac{1+x}{1-x}\simeq\frac{2\pi}{G}-\pi d\Big(\varepsilon-\frac1\varepsilon\Big)\quad(G\to0).$$

The periodic error contains $a^{-2}\sum_{\mathbf G\ne0}g-\int g\,d^2G/(4\pi^2)$; coupling between slabs at $\mathbf G\neq0$ is neglected in a tall cell. For large $a$, the part $2\pi/G$ gives $-C/a$ as before. The remainder is finite at $\mathbf G=0$ and varies as $|\mathbf G|$ nearby, so its real-space form falls as $1/R^3$. By Poisson summation, its sum with $\mathbf G=0$ included differs from its integral by the real-space values at the images, which are only of order $a^{-3}$. Omitting the $\mathbf G=0$ term adds $+\pi d(\varepsilon-1/\varepsilon)/a^2$.

For $\mathbf G=0$, Gauss's law gives a displacement proportional to $1-2|z|/c$. The field energy density inside the slab is reduced by the factor $1/\varepsilon$, which to first order in $d$ changes $\pi c/(3a^2)$ by $-\pi d(1-1/\varepsilon)/a^2$. Adding the two changes and multiplying by $a$,

$$M\simeq\frac{\pi r}{3}-C+\frac{\pi(\varepsilon-1)d}{a},\qquad r_0\simeq r^*-\frac{3(\varepsilon-1)d}{a}.$$

The full slab expression, for rough values $d=0.4$ nm and $\varepsilon=4$ (electrons only) and $q=1$, gives:

| $a$ (nm) | zero $c/a$ | $E$ at $c/a=r^*$ (eV) |
|---|---|---|
| 2.16 | 2.85 | 0.302 |
| 8.64 | 3.37 | 0.031 |
| 34.54 | 3.62 | 0.002 |

At $a=34.54$ nm the first-order law predicts a shift of $-0.10$, as found. At 2.16 nm it predicts $-1.67$ against the computed $-0.87$, so the expansion fails there. With $\varepsilon=8$, a rough value for relaxed ions, the smallest cell has its zero at 2.29 and 0.50 eV left at $r^*$. In this slab model the bare-charge ratio is recovered as the supercell widens, with a residual energy that finally falls as $1/a^2$. Further values are in the numerical output below.

## Computed values

```
Sheet constant C, fast series: 3.900265
Sheet constant C, direct sum: 3.900265
Part of C series from s = 1.0000: 0.097511
Part of C series from s = 1.4142: 0.002222
Part of C series from s = 2.0000: 0.000002
M for the cube, c/a = 1: -2.837297
Sheet coupling in M at c/a = 1: 0.015770
Sheet coupling in M at the long zero: 5.5e-10
M at c/a = 0.2: 1.8297
M at c/a = 5: 1.3357
Long-cell zero c/a = 3C/pi: 3.72448
Long-cell zero c/a from Ewald: 3.72448
Flat-cell zero c/a, sheet series: 0.24016
Flat-cell zero c/a from Ewald: 0.24016
Coulomb constant k: 1.43996 eV nm
AlN layer lattice constant (rough): 0.31 nm
Supercell sides: 2.1700 and 2.1477 nm
Side a of the equal-area square: 2.1588 nm
Zero-energy height c: 8.041 nm
Flat-cell zero height: 0.518 nm
Energy, q = 1, at c = 2.0 nm: -0.9688 eV
Energy, q = 1, at c = 4.0 nm: -0.6536 eV
Energy, q = 1, at c = 6.0 nm: -0.3301 eV
Energy, q = 1, at c = 10.0 nm: 0.3170 eV
Energy, q = 1, at c = 12.0 nm: 0.6405 eV
Slope dE/dc at the zero: 0.1618 eV/nm
Zero ratio c/sqrt(area), unequal sides: 3.72441
Rms charge radius (rough): 0.20 nm
Energy from charge spread: 3.22 meV
Potential drop, layer to mid-vacuum: 3.90 V
Same drop, 4 times wider cell, same c/a: 0.98 V
Slab thickness (rough): 0.4 nm
Slab permittivity, electrons only (rough): 4
Slab permittivity, ions relaxed (rough): 8
Slab eps 4, side 2.16 nm: zero c/a 2.853, E at ideal c/a 0.3021 eV
Slab eps 4, side 4.32 nm: zero c/a 3.132, E at ideal c/a 0.1034 eV
Slab eps 4, side 8.64 nm: zero c/a 3.373, E at ideal c/a 0.0307 eV
Slab eps 4, side 17.27 nm: zero c/a 3.533, E at ideal c/a 0.0084 eV
Slab eps 4, side 34.54 nm: zero c/a 3.624, E at ideal c/a 0.0022 eV
Slab eps 8, side 2.16 nm: zero c/a 2.287, E at ideal c/a 0.4970 eV
Large-cell shift times a/d, extrapolated: -8.994
Large-cell shift times a/d, -3(eps-1): -9.000
```
